**Kubo response and the Landauer trace formula in a two-row wire**

The program tests that the dc Kubo response of a noninteracting wire equals the thermal average of T(E) = Tr[Γ_L G Γ_R G†], where G is the retarded device Green function and Γ_L, Γ_R are the lead broadenings. It asserts agreement between this trace and direct wave matching, with and without magnetic flux. It also asserts that the on-shell current-current trace is the same for all 81 pairs of complete cuts and for an irregular voltage profile, while a one-row partial cut gives varying values. Independently, it diagonalizes a 480-layer wire, evaluates the Kubo sum at five switching rates η and extrapolates to η = 0. The nine extrapolated transmissions lie between 1.35344 and 1.35352, against 1.35366 from the trace formula at 300 K; the asserted tolerance is 0.01. Taking η to zero in the finite wire instead gives almost no current. The remaining output estimates the effects of temperature, a level error and scattering for the example, and the Coulomb energy between neighbouring sites, using rough inputs for the scattering time and screening length. The 0.1 V figure covers only the wider energy window, with lead bands and device levels held fixed; it does not give the full effect of a bias, which also shifts the bands and levels and can be much larger.

## Numerical check

```python
"""Result under test: the dc Kubo current-current response of a noninteracting
wire with semi-infinite leads equals the Landauer trace
    T(E) = Tr[Gamma_L G Gamma_R G^dagger],
averaged with -df/dE, for every choice of the current cut x and voltage cut y.

Symbols: H one-particle Hamiltonian of a two-row ladder; N_x projector on all
sites right of cut x; I_x = i[H, N_x] particle current; G retarded Green
function; Gamma lead broadening; a = i(G - G^dagger) spectral matrix; eta
switching rate of the voltage; f Fermi function. Energies are in eV, hbar = 1.
Transmissions are per spin; 2 pi times the Kubo response is a transmission.
"""
import numpy as np
from scipy import constants as const
from scipy.special import expit

hop = 1.0                 # eV, all hoppings are -hop
spacing = 3.0             # angstrom
mu = 0.3                  # eV
temperature = 300.0       # K
kT = const.k * temperature / const.e
levels = np.array([[0.6, -0.4], [1.0, 0.2], [-0.5, 0.8], [0.3, -0.7]])
M = len(levels)           # device layers
test_flux = 0.7           # radians per device plaquette, used in tests
U = np.array([[1.0, 1.0], [1.0, -1.0]]) / np.sqrt(2)  # lead modes
mode_energy = np.array([-hop, hop])


def build(n_layers, first, flux=0.0, shift=0.0):
    """Ladder Hamiltonian whose device starts at layer index first."""
    H = np.zeros((2 * n_layers, 2 * n_layers), complex)
    for layer in range(n_layers):
        i = 2 * layer
        H[i, i + 1] = H[i + 1, i] = -hop
        if layer < n_layers - 1:
            inside = first <= layer < first + M - 1
            for row in range(2):
                value = -hop * np.exp(1j * flux * row * inside)
                H[i + row, i + 2 + row] = value
                H[i + 2 + row, i + row] = np.conj(value)
    sites = np.arange(2 * first, 2 * (first + M))
    H[sites, sites] = levels.ravel() + shift
    return H


def bloch_factors(E):
    """exp(ik) of outgoing or decaying lead modes."""
    k = np.arccos(-(E - mode_energy) / (2 * hop) + 0j)
    lam = np.exp(1j * k)
    return np.where(np.abs(lam) > 1 + 1e-12, 1 / lam, lam)


def green(E, pad=0, flux=0.0, shift=0.0):
    """H, G and the two broadening matrices; pad adds lead layers."""
    H = build(M + 2 * pad, pad, flux, shift)
    sigma = U @ np.diag(-hop * bloch_factors(E)) @ U.T
    sL = np.zeros_like(H)
    sR = np.zeros_like(H)
    sL[:2, :2] = sigma
    sR[-2:, -2:] = sigma
    G = np.linalg.inv(E * np.eye(len(H)) - H - sL - sR)
    return H, G, 1j * (sL - sL.conj().T), 1j * (sR - sR.conj().T)


def landauer(E, flux=0.0, shift=0.0):
    _, G, gL, gR = green(E, 0, flux, shift)
    return np.trace(gL @ G @ gR @ G.conj().T).real


def wave_matching(E, flux=0.0):
    """Scattering from the left by matching waves, without self-energies."""
    lam = bloch_factors(E)
    H = build(M + 2, 1, flux)
    size = len(H)
    wave_operator = E * np.eye(size) - H
    basis = np.eye(size, dtype=complex)
    basis[:2, :2] = U
    basis[-2:, -2:] = U
    A = wave_operator @ basis
    A[:2, :2] += hop * U * lam
    A[-2:, -2:] += hop * U * lam
    incoming = np.zeros((size, 2), complex)
    incoming[:2] = U
    source = wave_operator @ incoming
    source[:2] += hop * U / lam
    solution = np.linalg.solve(A, -source)
    velocity = 2 * hop * lam.imag
    opened = np.where(velocity > 1e-9)[0]
    v = velocity[opened]
    scale = np.sqrt(v[:, None] / v[None, :])
    t_matrix = solution[-2:][np.ix_(opened, opened)] * scale
    r_matrix = solution[:2][np.ix_(opened, opened)] * scale
    inside = np.abs(solution[2:-2][:, opened])**2
    return t_matrix, r_matrix, np.sum(inside / v)


def current(H, n):
    """i[H, N] for a diagonal N with entries n."""
    return 1j * (H * n[None, :] - n[:, None] * H)


# Trace formula against direct wave matching, also with one closed channel.
matching_error = 0.0
for flux in (0.0, test_flux):
    for E in (-0.6, mu, 1.5):
        t_matrix, r_matrix, left_dwell = wave_matching(E, flux)
        T_wave = np.sum(np.abs(t_matrix)**2)
        R_wave = np.sum(np.abs(r_matrix)**2)
        assert abs(T_wave + R_wave - len(t_matrix)) < 1e-9
        matching_error = max(matching_error, abs(T_wave - landauer(E, flux)))
        _, G, gL, gR = green(E, 0, flux)
        assert abs(np.trace(G @ gL @ G.conj().T) - left_dwell) < 1e-8
        reverse = np.trace(gL @ G.conj().T @ gR @ G)
        assert abs(reverse - T_wave) < 1e-9
assert matching_error < 1e-9

# On-shell current-current trace for all cuts, in and outside the device.
pad = 3
n_layers = M + 2 * pad
layer_of_site = np.repeat(np.arange(n_layers), 2)
row_of_site = np.tile([0, 1], n_layers)
cuts = range(1, n_layers)
cut_error = profile_error = 0.0
for flux in (test_flux, 0.0):       # zero flux last: its data are printed
    H, G, _, _ = green(mu, pad, flux)
    Gd = G.conj().T
    a = 1j * (G - Gd)
    T_mu = landauer(mu, flux)
    currents = [current(H, (layer_of_site >= c).astype(float)) for c in cuts]
    on_shell = np.zeros((len(currents), len(currents)))
    for x, Ix in enumerate(currents):
        for y, Iy in enumerate(currents):
            value = 0.5 * np.trace(Ix @ a @ Iy @ a)
            assert abs(value.imag) < 1e-9
            on_shell[x, y] = value.real
            if x != y:
                assert abs(np.trace(Ix @ G @ Iy @ G)) < 1e-9
                assert abs(np.trace(Ix @ G @ Iy @ Gd) - T_mu) < 1e-9
    same_cut_rr = np.trace(currents[4] @ G @ currents[4] @ G)
    assert abs(same_cut_rr) > 1e-3
    cut_error = max(cut_error, np.max(np.abs(on_shell - T_mu)))
    # Irregular voltage profile with row-dependent values and fixed ends.
    profile = layer_of_site / (n_layers - 1.0)
    profile = profile + 0.8 * np.sin(np.pi * profile) * (row_of_site - 0.3)
    I_profile = current(H, profile)
    for Ix in currents:
        value = 0.5 * np.trace(Ix @ a @ I_profile @ a).real
        profile_error = max(profile_error, abs(value - T_mu))
    row_mask = np.outer(row_of_site == 0, row_of_site == 0)
    partial = np.array([0.5 * np.trace((Ix * row_mask) @ a @ currents[0] @ a).real
                        for Ix in currents])
    assert np.ptp(partial) > 1e-3
assert cut_error < 1e-9 and profile_error < 1e-9

# Thermal Landauer average by quadrature over an interval free of band edges.
nodes, weights = np.polynomial.legendre.leggauss(240)


def thermal_landauer(flux=0.0):
    energies = mu + 20 * kT * nodes
    f = expit(-(energies - mu) / kT)
    window = f * (1 - f) / kT
    values = np.array([landauer(E, flux) for E in energies])
    return 20 * kT * np.sum(weights * window * values)


# Kubo response from all eigenstates of a long but finite wire.
chain_layers = 480
first = chain_layers // 2 - M // 2
chain_cuts = (first, first + M // 2, first + M)
etas = 0.04 * np.arange(1, 6)                       # eV
to_zero = np.array([5.0, -10.0, 10.0, -5.0, 1.0])   # quartic extrapolation


def kubo_chain(flux):
    H = build(chain_layers, first, flux)
    E, V = np.linalg.eigh(H)
    f = expit(-(E - mu) / kT)
    df = f[:, None] - f[None, :]
    gap = E[None, :] - E[:, None]
    density_matrix = (V * f) @ V.conj().T
    layer = np.repeat(np.arange(chain_layers), 2)
    site_n, site_I, eig_n, eig_I = [], [], [], []
    for c in chain_cuts:
        n = (layer >= c).astype(float)
        I = current(H, n)
        near = np.where(np.abs(I).sum(axis=1) > 0)[0]
        right = V[n > 0]
        site_n.append(n)
        site_I.append(I)
        eig_n.append(right.conj().T @ right)
        eig_I.append(V[near].conj().T @ I[np.ix_(near, near)] @ V[near])
    kernels = [1 / (eta + 1j * gap) for eta in etas]
    safe_gap = np.where(gap == 0, 1.0, gap)
    odd_kernel = -1j * gap / (etas[0]**2 + gap**2) / safe_gap
    response = np.zeros((3, 3, len(etas)))
    off_shell = np.zeros((3, 3))
    for x in range(3):
        for y in range(3):
            n = site_n[y]
            commutator = site_I[x] * n[None, :] - n[:, None] * site_I[x]
            D = 1j * np.sum(density_matrix.T * commutator)
            if x != y:
                assert abs(D) < 1e-10
            pair = df * eig_I[x] * eig_I[y].T
            for j, eta in enumerate(etas):
                C = -1j * np.sum(pair * kernels[j])
                value = 2 * np.pi * (C + D) / eta
                assert abs(value.imag) < 1e-6
                response[x, y, j] = value.real
            direct = 2j * np.pi * np.sum(df * eig_I[x] * eig_n[y].T * kernels[0])
            assert abs(direct - response[x, y, 0]) < 1e-6
            off_shell[x, y] = 2 * np.pi * np.sum(pair * odd_kernel).real
        assert abs(off_shell[x, x]) < 1e-7
    tiny = 1e-6
    wrong_order = 2j * np.pi * np.sum(df * eig_I[0] * eig_n[0].T
                                      / (tiny + 1j * gap))
    return response, off_shell, wrong_order.real


T_thermal = thermal_landauer()
T_thermal_flux = thermal_landauer(test_flux)
response, _, wrong_order = kubo_chain(0.0)
response_flux, off_shell_flux, _ = kubo_chain(test_flux)
kubo_zero = response @ to_zero
kubo_zero_flux = response_flux @ to_zero
# Tolerance: remaining quintic term in eta and echoes from the chain ends.
assert np.max(np.abs(kubo_zero - T_thermal)) < 0.01
assert np.max(np.abs(kubo_zero_flux - T_thermal_flux)) < 0.01
assert abs(wrong_order) < 0.01

# Worked example and rough estimates; the bias only widens the energy window.
T_mu = landauer(mu)
t_matrix, r_matrix, _ = wave_matching(mu)
channels = np.linalg.svd(t_matrix, compute_uv=False)**2
quantum = 2 * const.e**2 / const.h * 1e6            # microsiemens
bias = 0.1                                          # V
half_range = bias / 2 + 15 * kT
energies = mu + half_range * nodes
window = (expit(-(energies - mu - bias / 2) / kT)
          - expit(-(energies - mu + bias / 2) / kT)) / bias
T_bias = half_range * np.sum(weights * window
                             * np.array([landauer(E) for E in energies]))
level_error = 0.1                                   # eV
T_shifted = landauer(mu, 0.0, level_error)
_, G, _, _ = green(mu)
spectral_trace = np.trace(1j * (G - G.conj().T)).real
dwell = spectral_trace / 4 * const.hbar / const.e * 1e15
scattering_time = 20.0                              # fs, rough input
screening_length = 0.6                              # angstrom, rough input
coulomb = const.e / (4 * np.pi * const.epsilon_0 * spacing * 1e-10)
screened = coulomb * np.exp(-spacing / screening_length)

print(f"hopping magnitude {hop:.1f} eV; spacing {spacing:.1f} angstrom")
print(f"Fermi energy {mu:.1f} eV; temperature {temperature:.0f} K; kT {kT:.5f} eV")
for number, pair in enumerate(levels, 1):
    print(f"device layer {number} site levels: {pair[0]:.1f}, {pair[1]:.1f} eV")
print(f"channel transmissions at Fermi energy: {channels[0]:.5f}, {channels[1]:.5f}")
print(f"total transmission per spin T(mu): {T_mu:.6f}")
print(f"total reflection per spin: {np.sum(np.abs(r_matrix)**2):.6f}")
print(f"conductance quantum 2e^2/h: {quantum:.4f} microsiemens")
print(f"zero-temperature conductance: {quantum * T_mu:.3f} microsiemens")
print(f"thermal transmission at 300 K: {T_thermal:.6f}")
print(f"conductance at 300 K: {quantum * T_thermal:.3f} microsiemens")
print(f"largest wave-matching difference: {matching_error:.1e}")
print(f"cut pairs tested on shell, per flux: {on_shell.size}")
print(f"largest on-shell cut difference: {cut_error:.1e}")
print(f"largest voltage-profile difference: {profile_error:.1e}")
print(f"row-0 partial-cut range: {partial.min():.5f} to {partial.max():.5f}")
print(f"same-cut retarded-retarded trace: {same_cut_rr.real:.5f} "
      f"{same_cut_rr.imag:+.5f} i")
print(f"finite Kubo wire: {chain_layers} layers")
print("Kubo 2 pi g: eta (eV), left-left cuts, left-right cuts")
for j, eta in enumerate(etas):
    print(f"  {eta:.2f}  {response[0, 0, j]:.5f}  {response[0, 2, j]:.5f}")
print(f"extrapolated left-left: {kubo_zero[0, 0]:.5f}")
print(f"extrapolated left-right: {kubo_zero[0, 2]:.5f}")
print(f"range over nine cut pairs: {kubo_zero.min():.5f} to {kubo_zero.max():.5f}")
print(f"test flux per plaquette: {test_flux:.1f} radian")
print(f"with flux, thermal Landauer transmission: {T_thermal_flux:.5f}")
print(f"with flux, Kubo range: {kubo_zero_flux.min():.5f} to "
      f"{kubo_zero_flux.max():.5f}")
print(f"with flux, odd part left-right at eta 0.04 eV: {off_shell_flux[0, 2]:.2e}")
print(f"finite wire, eta = 1e-6 eV, 2 pi g: {wrong_order:.2e}")
print(f"thermal change of transmission: {100 * (T_thermal / T_mu - 1):.3f} percent")
print(f"0.1 V window, fixed bands and levels, further change: {100 * (T_bias / T_thermal - 1):.3f} percent")
print(f"device levels raised {level_error:.1f} eV: T(mu) = {T_shifted:.5f}, "
      f"change {100 * (T_shifted / T_mu - 1):.2f} percent")
print(f"mean device dwell time: {dwell:.3f} fs")
print(f"rough scattering time input: {scattering_time:.0f} fs; "
      f"dwell/scattering {dwell / scattering_time:.3f}")
print(f"bare neighbour Coulomb energy: {coulomb:.3f} eV")
print(f"rough screening length input: {screening_length:.1f} angstrom; "
      f"screened energy {screened:.4f} eV")
print("success")
```

It prints:

```
hopping magnitude 1.0 eV; spacing 3.0 angstrom
Fermi energy 0.3 eV; temperature 300 K; kT 0.02585 eV
device layer 1 site levels: 0.6, -0.4 eV
device layer 2 site levels: 1.0, 0.2 eV
device layer 3 site levels: -0.5, 0.8 eV
device layer 4 site levels: 0.3, -0.7 eV
channel transmissions at Fermi energy: 0.92147, 0.43499
total transmission per spin T(mu): 1.356463
total reflection per spin: 0.643537
conductance quantum 2e^2/h: 77.4809 microsiemens
zero-temperature conductance: 105.100 microsiemens
thermal transmission at 300 K: 1.353656
conductance at 300 K: 104.883 microsiemens
largest wave-matching difference: 6.7e-16
cut pairs tested on shell, per flux: 81
largest on-shell cut difference: 1.3e-15
largest voltage-profile difference: 4.4e-16
row-0 partial-cut range: 0.43480 to 0.95997
same-cut retarded-retarded trace: -1.52276 +0.55581 i
finite Kubo wire: 480 layers
Kubo 2 pi g: eta (eV), left-left cuts, left-right cuts
  0.04  1.48874  1.22277
  0.08  1.60461  1.10549
  0.12  1.70380  1.00019
  0.16  1.78863  0.90558
  0.20  1.86103  0.82052
extrapolated left-left: 1.35352
extrapolated left-right: 1.35344
range over nine cut pairs: 1.35344 to 1.35352
test flux per plaquette: 0.7 radian
with flux, thermal Landauer transmission: 1.29538
with flux, Kubo range: 1.29518 to 1.29523
with flux, odd part left-right at eta 0.04 eV: -1.75e-03
finite wire, eta = 1e-6 eV, 2 pi g: 2.39e-04
thermal change of transmission: -0.207 percent
0.1 V window, fixed bands and levels, further change: -0.078 percent
device levels raised 0.1 eV: T(mu) = 1.31718, change -2.90 percent
mean device dwell time: 1.650 fs
rough scattering time input: 20 fs; dwell/scattering 0.083
bare neighbour Coulomb energy: 4.800 eV
rough screening length input: 0.6 angstrom; screened energy 0.0323 eV
success
```
